# Fundamental and Kohn-Sham gaps of the half-filled Hubbard dimer: a program that tests the result

```python
"""Half-filled Hubbard dimer: fundamental gap versus exact Kohn-Sham gap.

Result under test, for equal site energies:
    fundamental gap E(3)+E(1)-2E(2) = sqrt(U^2+16 t^2) - 2t
    exact Kohn-Sham (KS) gap        = 2t
    their difference                = jump of the exchange-correlation potential
t: hopping amplitude (energy unit), U: on-site repulsion,
E(N): ground energy with N electrons, tilt: site energy 1 minus site energy 2.
The KS dimer keeps the hopping t and reproduces the exact site occupations.
"""
from functools import reduce
import numpy as np
from scipy.optimize import brentq, linprog

t = 1.0
U_main = 4.0 * t

# Fermion operators in the 16-state Fock space; modes: 1up, 1down, 2up, 2down
identity, parity = np.eye(2), np.diag([1.0, -1.0])
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
c = [reduce(np.kron, [parity] * k + [lower] + [identity] * (3 - k))
     for k in range(4)]
for a in range(4):
    for b in range(4):
        anti = c[a] @ c[b].T + c[b].T @ c[a]
        assert np.allclose(anti, np.eye(16) * (a == b))
n = [op.T @ op for op in c]
n_site1, n_site2 = n[0] + n[1], n[2] + n[3]
electron_count = np.rint(np.diag(n_site1 + n_site2)).astype(int)
hop = c[0].T @ c[2] + c[1].T @ c[3]
hop = hop + hop.T
double_occ = n[0] @ n[1] + n[2] @ n[3]


def solve(U, tilt=0.0):
    """Eigenvalues per electron number, and ground vectors in Fock space."""
    H = -t * hop + U * double_occ + 0.5 * tilt * (n_site1 - n_site2)
    levels, ground = {}, {}
    for N in range(5):
        idx = np.flatnonzero(electron_count == N)
        w, v = np.linalg.eigh(H[np.ix_(idx, idx)])
        levels[N] = w
        ground[N] = np.zeros(16)
        ground[N][idx] = v[:, 0]
    return levels, ground


def fundamental_gap(levels):
    return levels[3][0] + levels[1][0] - 2 * levels[2][0]


def mean(op, vec):
    return vec @ op @ vec


def ks_dimer(D):
    """Occupation difference and gap of two non-interacting electrons."""
    w, v = np.linalg.eigh(np.array([[D / 2, -t], [-t, -D / 2]]))
    return 2 * (v[0, 0]**2 - v[1, 0]**2), w[1] - w[0]


def invert_ks(occupation_difference):
    D = brentq(lambda x: ks_dimer(x)[0] - occupation_difference,
               -40 * t, 41 * t, xtol=1e-13)
    return D, ks_dimer(D)[1]


def ensemble_energy(levels, N):
    """Lowest average energy over all mixtures with average number N."""
    energies = np.concatenate([levels[k] for k in range(5)])
    numbers = np.concatenate([np.full(len(levels[k]), k) for k in range(5)])
    res = linprog(energies, A_eq=np.vstack([np.ones(16), numbers]),
                  b_eq=[1.0, N], bounds=(0, None), method="highs")
    assert res.success
    return res.fun


# With the same site potentials for both spins, the KS occupation difference
# is strictly monotonic in D: the inversion is unique
scan = np.array([ks_dimer(D)[0] for D in np.linspace(-20, 20, 401)])
assert np.all(np.diff(scan) < 0)

# Formulas for energies, ionic weight and gaps against full diagonalization
table = []
for U in (0.0, 1.0, 2.0, 4.0, 8.0, 20.0):
    lev, gs = solve(U)
    root = np.sqrt(U**2 + 16 * t**2)
    assert np.allclose(lev[1], [-t, -t, t, t])
    assert np.allclose(lev[2], np.sort([(U - root) / 2, 0, 0, 0, U,
                                        (U + root) / 2]))
    assert np.allclose(lev[3], [U - t, U - t, U + t, U + t])
    assert abs(mean(double_occ, gs[2]) - (1 - U / root) / 2) < 1e-10
    gap = fundamental_gap(lev)
    assert abs(gap - (root - 2 * t)) < 1e-10
    diff = mean(n_site1 - n_site2, gs[2])
    D, ks_gap = invert_ks(diff)
    assert abs(D) < 1e-8 and abs(ks_gap - 2 * t) < 1e-10
    table.append((U, gap, ks_gap, gap - ks_gap))

# Main case
lev, gs = solve(U_main)
E = [lev[N][0] for N in range(5)]
assert np.all(np.diff(E, 2) > 0)            # convex in N
for N in (1, 2, 3):                         # equal occupations
    assert abs(mean(n_site1 - n_site2, gs[N])) < 1e-10
I, A = E[1] - E[2], E[2] - E[3]
gap = I - A
ks_gap = invert_ks(mean(n_site1 - n_site2, gs[2]))[1]
assert round(gap / t, 2) == 3.66 and abs(ks_gap - 2 * t) < 1e-10

# Ensemble energy is linear between integers
for x in (0.25, 0.5, 0.8):
    for N in range(4):
        line = (1 - x) * E[N] + x * E[N + 1]
        assert abs(ensemble_energy(lev, N + x) - line) < 1e-7

# Exchange-correlation energy along equal occupations, one-sided slopes at N=2
free_levels, _ = solve(0.0)


def E_xc(N):
    hartree = U_main * N**2 / 4
    return ensemble_energy(lev, N) - ensemble_energy(free_levels, N) - hartree


h = 0.1     # three-point formula is exact for linear plus quadratic pieces
slope_below = (3 * E_xc(2) - 4 * E_xc(2 - h) + E_xc(2 - 2 * h)) / (2 * h)
slope_above = (-3 * E_xc(2) + 4 * E_xc(2 + h) - E_xc(2 + 2 * h)) / (2 * h)
v_below = -I + t        # bonding level placed at -I
v_above = -A - t        # antibonding level placed at -A
assert abs(slope_below - (v_below - U_main)) < 1e-6
assert abs(slope_above - (v_above - U_main)) < 1e-6
jump = slope_above - slope_below
assert abs(jump - (gap - ks_gap)) < 1e-6

# Tilted dimer: the KS gap formula where symmetry does not fix the answer
tilt = 2.0 * t
lev_t, gs_t = solve(U_main, tilt)
diff_t = mean(n_site1 - n_site2, gs_t[2])
D_t, ks_gap_t = invert_ks(diff_t)
assert abs(diff_t) > 0.05
assert abs(ks_gap_t - 2 * t / np.sqrt(1 - diff_t**2 / 4)) < 1e-9
gap_t = fundamental_gap(lev_t)

print("Symmetric dimer, energies in units of t")
print(f"hopping t = {t:.1f} t, repulsion U = {U_main:.1f} t")
for N in range(5):
    print(f"E({N}) = {E[N]:.4f} t")
print(f"ionic weight of two-electron ground state = "
      f"{mean(double_occ, gs[2]):.4f} (no unit)")
print(f"site occupations at N=2: {mean(n_site1, gs[2]):.4f}, "
      f"{mean(n_site2, gs[2]):.4f} electrons")
print(f"ionization energy I = {I:.4f} t")
print(f"electron affinity A = {A:.4f} t")
print(f"fundamental gap I-A = {gap:.4f} t")
print(f"exact KS gap = {ks_gap:.4f} t")
print(f"fundamental minus KS gap = {gap - ks_gap:.4f} t")
print(f"KS gap / fundamental gap = {ks_gap / gap:.4f} (no unit)")
print(f"KS potential just below N=2 = {v_below:.4f} t")
print(f"KS potential just above N=2 = {v_above:.4f} t")
print(f"KS antibonding level just below N=2 = {v_below + t:.4f} t")
print(f"KS antibonding level just above N=2 = {v_above + t:.4f} t")
print(f"slope of E_xc just below N=2 = {slope_below:.4f} t")
print(f"slope of E_xc just above N=2 = {slope_above:.4f} t")
print(f"jump of slope = {jump:.4f} t")
print("Trend: U, fundamental gap, KS gap, difference (all in t)")
for row in table:
    print("  {:5.1f}  {:8.4f}  {:8.4f}  {:8.4f}".format(*row))
print(f"Tilted dimer, U = {U_main:.1f} t, site-energy difference = {tilt:.1f} t")
print(f"occupation difference n1-n2 = {diff_t:.4f} electrons")
print(f"KS potential difference = {D_t:.4f} t")
print(f"KS gap = {ks_gap_t:.4f} t")
print(f"fundamental gap = {gap_t:.4f} t")
print("OK")
```

Output:

```
Symmetric dimer, energies in units of t
hopping t = 1.0 t, repulsion U = 4.0 t
E(0) = 0.0000 t
E(1) = -1.0000 t
E(2) = -0.8284 t
E(3) = 3.0000 t
E(4) = 8.0000 t
ionic weight of two-electron ground state = 0.1464 (no unit)
site occupations at N=2: 1.0000, 1.0000 electrons
ionization energy I = -0.1716 t
electron affinity A = -3.8284 t
fundamental gap I-A = 3.6569 t
exact KS gap = 2.0000 t
fundamental minus KS gap = 1.6569 t
KS gap / fundamental gap = 0.5469 (no unit)
KS potential just below N=2 = 1.1716 t
KS potential just above N=2 = 2.8284 t
KS antibonding level just below N=2 = 2.1716 t
KS antibonding level just above N=2 = 3.8284 t
slope of E_xc just below N=2 = -2.8284 t
slope of E_xc just above N=2 = -1.1716 t
jump of slope = 1.6569 t
Trend: U, fundamental gap, KS gap, difference (all in t)
    0.0    2.0000    2.0000    0.0000
    1.0    2.1231    2.0000    0.1231
    2.0    2.4721    2.0000    0.4721
    4.0    3.6569    2.0000    1.6569
    8.0    6.9443    2.0000    4.9443
   20.0   18.3961    2.0000   16.3961
Tilted dimer, U = 4.0 t, site-energy difference = 2.0 t
occupation difference n1-n2 = -0.2941 electrons
KS potential difference = 0.2974 t
KS gap = 2.0220 t
fundamental gap = 3.0964 t
OK
```
